# Band-edge compensation of charged defects in monolayers: what it cures and leaves: verification in Python

```python
"""Charged defect in a monolayer: jellium versus band-edge compensation.
Result under test: jellium gives an energy pi e^2 Lz/(6 L^2), divergent in the
vacuum period Lz; an electron spread over the layer removes it, but leaves
-1.950 e^2/L + C2/L^2 + ... in the lateral cell length L.
Symbols: G in-plane wavevector; layer = (eps_parallel, eps_perpendicular);
defect = Gaussian charge +e; electron = cos^2 profile in z, uniform in plane.
Lengths in nm, energies in eV. E2 = e^2/(4 pi eps0).
Kernels are potentials per unit charge, without the factor E2."""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import j0

E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
HB2 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18       # hbar^2/m_e in eV nm^2
THICK, SIGMA, MASS = 0.6, 0.1, 0.5
LAYER = (15.0, 6.0)
DZ, HALF_OPEN, GMAX = 0.005, 0.6, 36.0
nodes, weights = np.polynomial.legendre.leggauss(400)
Q = 0.5 * GMAX * (nodes + 1)
WQ = 0.5 * GMAX * weights


def profiles(half, dz, layer):
    """Upper half of the even charge profiles and dielectric constants."""
    z = (np.arange(int(round(half / dz))) + 0.5) * dz
    defect = np.exp(-z**2 / (2 * SIGMA**2))
    defect /= 2 * dz * defect.sum()
    inside = z < THICK / 2
    electron = np.where(inside, np.cos(np.pi * z / THICK)**2, 0.0)
    electron /= 2 * dz * electron.sum()
    par = np.where(inside, layer[0], 1.0)
    perp = np.where(inside, layer[1], 1.0)
    inv_face = 0.5 * (1 / perp + 1 / np.append(perp[1:], perp[-1]))
    return defect, electron, par, inv_face


def slab_kernels(G, layer=LAYER, half=HALF_OPEN, dz=DZ, is_open=True):
    """Solve Poisson's equation in z for each G by tridiagonal elimination.
    Returns defect-defect and defect-electron kernels."""
    G = np.asarray(G, dtype=float)
    defect, electron, par, inv_face = profiles(half, dz, layer)
    n = len(par)
    face = 1 / (inv_face * dz**2)
    diag = par[:, None] * G[None, :]**2
    diag[:-1] += face[:-1, None]
    diag[1:] += face[:-1, None]
    if is_open:
        diag[-1] += G / (1 + G * dz / 2) / dz
    phi = np.repeat(4 * np.pi * defect[:, None], len(G), axis=1)
    for i in range(1, n):
        ratio = face[i - 1] / diag[i - 1]
        diag[i] -= face[i - 1] * ratio
        phi[i] += phi[i - 1] * ratio
    phi[-1] /= diag[-1]
    for i in range(n - 2, -1, -1):
        phi[i] = (phi[i] + face[i] * phi[i + 1]) / diag[i]
    dd = 2 * dz * (defect @ phi) * np.exp(-(G * SIGMA)**2)
    de = 2 * dz * (electron @ phi) * np.exp(-(G * SIGMA)**2 / 2)
    return dd, de


def shells(L):
    m = int(GMAX * L / (2 * np.pi))
    a = np.arange(-m, m + 1)
    n2 = (a[:, None]**2 + a[None, :]**2).ravel()
    n2 = n2[(n2 > 0) & (n2 <= (GMAX * L / (2 * np.pi))**2)]
    values, counts = np.unique(n2, return_counts=True)
    return 2 * np.pi * np.sqrt(values) / L, counts


def plane_energy(a, b, inv_face, dz=DZ):
    """Field energy times area of two neutral plane-averaged profiles."""
    return 4 * np.pi * E2 * dz * np.sum(
        np.cumsum(a) * np.cumsum(b) * dz**2 * inv_face)


def cell_energy(L, Lz, jellium, layer=LAYER):
    G, count = shells(L)
    lateral = 0.5 * E2 * count @ slab_kernels(G, layer, Lz / 2, DZ, False)[0]
    defect, electron, _, inv_face = profiles(Lz / 2, DZ, layer)
    net = defect - (1 / Lz if jellium else electron)
    return (lateral + plane_energy(net, net, inv_face)) / L**2


def sum_minus_integral(kernel, L):
    G, count = shells(L)
    return 0.5 * E2 * (count @ kernel(G) / L**2
                       - WQ @ (Q * kernel(Q)) / (2 * np.pi))


def band_edge_error(L, layer=LAYER, dz=DZ):
    """Neutral-cell error for infinitely thick vacuum."""
    defect, electron, _, inv_face = profiles(HALF_OPEN, dz, layer)
    net = defect - electron
    lateral = sum_minus_integral(
        lambda G: slab_kernels(G, layer, HALF_OPEN, dz)[0], L)
    return lateral + plane_energy(net, net, inv_face, dz) / L**2


def second_coefficient(layer):
    defect, electron, par, inv_face = profiles(HALF_OPEN, DZ, layer)
    cd, ce = np.cumsum(defect) * DZ, np.cumsum(electron) * DZ
    trap = np.ones(len(cd))
    trap[-1] = 0.5
    return E2 * DZ * (np.pi * par.sum() + 4 * np.pi * np.sum(
        trap * (ce**2 - 2 * cd * ce) * inv_face))


def electron_form(k):
    x = k * THICK / (2 * np.pi)
    return np.sinc(x) / (1 - x**2)


# Slab solver against a direct three-dimensional reciprocal sum in vacuum
L0, Lz0 = 2.0, 3.1
ix = np.arange(-13, 14) * 2 * np.pi / L0
iz = np.arange(-60, 61) * 2 * np.pi / Lz0
gx, gy, gz = np.meshgrid(ix, ix, iz, indexing="ij")
g2 = gx**2 + gy**2 + gz**2
flat = (gx**2 + gy**2) < 1e-12
for jellium in (True, False):
    rho = np.exp(-g2 * SIGMA**2 / 2)
    if not jellium:
        rho = rho - np.where(flat, electron_form(gz), 0.0)
    ok = g2 > 1e-12
    direct = 2 * np.pi * E2 / (L0**2 * Lz0) * np.sum(rho[ok]**2 / g2[ok])
    assert abs(direct - cell_energy(L0, Lz0, jellium, (1.0, 1.0))) < 3e-3

# Jellium slope, also with the polarisable layer present
L = 3.0
slope_formula = np.pi * E2 / (6 * L**2)
slope = (cell_energy(L, 40.0, True) - cell_energy(L, 20.0, True)) / 20
assert abs(slope / slope_formula - 1) < 5e-3

# Neutral layers: exponential vacuum convergence
e1, e2, e3 = [cell_energy(L, x, False) for x in (4.5, 6.0, 7.5)]
decay = (e1 - e2) / (e2 - e3)
decay_formula = np.exp(2 * np.pi * 1.5 / L)
assert abs(decay / decay_formula - 1) < 0.06

# Large-L series for an unpolarisable and a polarisable layer
half = mp.mpf(1) / 2
beta = (mp.zeta(half, mp.mpf(1) / 4) - mp.zeta(half, mp.mpf(3) / 4)) / 2
MADELUNG = float(-2 * mp.zeta(half) * beta)
for layer in ((1.0, 1.0), (4.0, 6.0)):
    y20, y40 = [x**2 * band_edge_error(x, layer) + MADELUNG * E2 * x
                for x in (20.0, 40.0)]
    assert abs(2 * y40 - y20 - second_coefficient(layer)) < 0.05

# Small-L logarithm for a strongly polarisable thin sheet
K = float(mp.pi * (2 * mp.log(2) + 3 * mp.log(mp.pi) + 2 * mp.euler
                   - 4 * mp.log(mp.gamma(mp.mpf(1) / 4))))


def log_error(r0, length):
    return -E2 / (2 * r0) * (np.log(2 * np.pi * r0 / length) - K / (2 * np.pi))


def sheet_kernel(G, r0):
    return 2 * np.pi / (G * (1 + r0 * G)) * np.exp(-(G * SIGMA)**2)


sheet = sum_minus_integral(lambda G: sheet_kernel(G, 100.0), L)
assert abs(sheet / log_error(100.0, L) - 1) < 0.01

# Off-centre defect: residual dipole term in vacuum
SHIFT = 0.15


def shifted_plane_energy(Lz):
    k = 2 * np.pi * np.arange(1, 601) / Lz
    net = np.exp(-(k * SIGMA)**2 / 2 - 1j * k * SHIFT) - electron_form(k)
    return 4 * np.pi * E2 / Lz * np.sum(abs(net)**2 / k**2)


change = shifted_plane_energy(3.1) - shifted_plane_energy(6.2)
assert abs(change / (-np.pi * E2 * SHIFT**2 / 3.1) - 1) < 1e-3

# Electron bound to one isolated defect: radial equation
h = 0.01
r = (np.arange(800) + 0.5) * h
kernel_q = slab_kernels(Q)[1]
well = -E2 * j0(np.outer(r, Q)) @ (WQ * Q * kernel_q) / (2 * np.pi)
kin = HB2 / (2 * MASS * h**2)
off = -kin * (r[:-1] + h / 2) / np.sqrt(r[:-1] * r[1:])
val, vec = eigh_tridiagonal(2 * kin + well, off, select="i",
                            select_range=(0, 0))
binding = -val[0]
radius = np.sum(vec[:, 0]**2 * r)


def lattice_state(length, gcut=10.0):
    """Lowest zone-centre electron level in the periodic defect potential."""
    m = int(gcut * length / (2 * np.pi))
    a = np.arange(-m, m + 1)
    nx, ny = [v.ravel() for v in np.meshgrid(a, a)]
    keep = nx**2 + ny**2 <= (gcut * length / (2 * np.pi))**2
    nx, ny = nx[keep], ny[keep]
    d2 = (nx[:, None] - nx)**2 + (ny[:, None] - ny)**2
    values, inverse = np.unique(d2.ravel(), return_inverse=True)
    potential = np.zeros(len(values))
    potential[1:] = -E2 / length**2 * slab_kernels(
        2 * np.pi * np.sqrt(values[1:]) / length)[1]
    ham = potential[inverse].reshape(d2.shape)
    ham[np.diag_indices(len(nx))] += (HB2 / (2 * MASS)
                                     * (2 * np.pi / length)**2
                                     * (nx**2 + ny**2))
    e, c = eigh(ham, subset_by_index=[0, 0])
    return e[0], c[:, 0].sum()**2


states = {x: lattice_state(x) for x in (3.0, 6.0, 10.0)}
shift10 = sum_minus_integral(lambda G: slab_kernels(G)[1], 10.0)
predicted = -binding - 2 * shift10
assert abs(states[10.0][0] - predicted) < 0.015
pw_shift = lattice_state(3.0, 14.0)[0] - states[3.0][0]
assert abs(pw_shift) < 0.005

# Worked example
isolated = 0.5 * E2 * WQ @ (Q * slab_kernels(Q)[0]) / (2 * np.pi)
r0 = (LAYER[0] - 1) * THICK / 2
c2 = second_coefficient(LAYER)
print(f"layer thickness {THICK} nm, defect width {SIGMA} nm")
print(f"eps parallel {LAYER[0]}, eps perpendicular {LAYER[1]}")
print(f"mass {MASS} m_e, screening length r0 {r0:.2f} nm")
print(f"e^2/(4 pi eps0) {E2:.5f} eV nm")
print(f"isolated defect electrostatic energy {isolated:.4f} eV")
print(f"jellium slope at L=3 nm: computed {slope:.5f} eV/nm")
print(f"jellium slope at L=3 nm: formula {slope_formula:.5f} eV/nm")
print("errors at L=3 nm: Lz (nm), jellium (eV), band edge (eV)")
for Lz in (2.0, 3.0, 6.0, 12.0, 24.0):
    print(f"  {Lz:5.1f} {cell_energy(L, Lz, True) - isolated:9.4f}"
          f" {cell_energy(L, Lz, False) - isolated:9.4f}")
parts = []
for Lz in (3.0, 12.0):
    d, e, _, inv = profiles(Lz / 2, DZ, LAYER)
    d, e = d - 1 / Lz, e - 1 / Lz
    parts.append(np.array([plane_energy(d, d, inv),
                           -2 * plane_energy(d, e, inv),
                           plane_energy(e, e, inv)]) / L**2)
gain = parts[1] - parts[0]
print("plane-averaged energy change, Lz 3 to 12 nm, L=3 nm:")
print(f"  defect self {gain[0]:.4f} eV, attraction {gain[1]:.4f} eV")
print(f"  electron self {gain[2]:.4f} eV, sum {gain.sum():.5f} eV")
print(f"vacuum decay per 1.5 nm: computed {decay:.2f},"
      f" formula {decay_formula:.2f}")
print(f"lattice constant {MADELUNG:.6f}, K {K:.6f}")
print(f"C2 {c2:.3f} eV nm^2")
print("thick vacuum: L (nm), error, 1/L term, two terms (eV)")
errors = {}
for x in (2.0, 3.0, 6.0, 10.0, 20.0, 40.0):
    errors[x] = band_edge_error(x)
    first = -MADELUNG * E2 / x
    print(f"  {x:5.1f} {errors[x]:9.4f} {first:9.4f} {first + c2 / x**2:9.4f}")
print(f"thin-sheet logarithm at L=3 nm {log_error(r0, L):.4f} eV")
print(f"1/L extrapolation from 3 and 6 nm leaves"
      f" {2 * errors[6.0] - errors[3.0]:.4f} eV")
print(f"isolated binding energy {binding:.4f} eV, mean radius {radius:.3f} nm")
print("relaxed electron: L (nm), level (eV), peak/mean density (finite basis: slightly low)")
for x, (level, peak) in states.items():
    print(f"  {x:5.1f} {level:9.4f} {peak:9.2f}")
print(f"level predicted from binding at L=10 nm {predicted:.4f} eV")
density = 1 / L**2
fermi = 2 * np.pi * HB2 * density / (4 * MASS)
print(f"electron density at L=3 nm {density * 1e14:.3e} cm^-2")
print(f"Fermi energy (2 spins, 2 valleys) {fermi * 1000:.1f} meV")
print(f"thermal energy at 300 K {sc.k * 300 / sc.e * 1000:.1f} meV")
dipole = 2 * np.pi * E2 * SHIFT**2 / (L**2 * 3.0)
print(f"unscreened dipole term, shift {SHIFT} nm, L=Lz=3 nm:"
      f" {-dipole * 1000:.2f} meV")
ionic = band_edge_error(L, (18.0, 6.0)) - errors[3.0]
print(f"eps parallel 15 to 18 shifts L=3 nm error {ionic * 1000:.1f} meV")
fine = band_edge_error(L, LAYER, DZ / 2) - errors[3.0]
assert abs(fine) < 1e-3
print(f"halved z grid shifts L=3 nm error {fine * 1000:.4f} meV")
print(f"larger plane-wave basis shifts L=3 nm level {pw_shift * 1000:.4f} meV")
print("tests ok")
```

It prints:

```
layer thickness 0.6 nm, defect width 0.1 nm
eps parallel 15.0, eps perpendicular 6.0
mass 0.5 m_e, screening length r0 4.20 nm
e^2/(4 pi eps0) 1.43996 eV nm
isolated defect electrostatic energy 0.6312 eV
jellium slope at L=3 nm: computed 0.08368 eV/nm
jellium slope at L=3 nm: formula 0.08377 eV/nm
errors at L=3 nm: Lz (nm), jellium (eV), band edge (eV)
    2.0   -0.2511   -0.3182
    3.0   -0.1787   -0.3188
    6.0    0.0609   -0.3189
   12.0    0.5575   -0.3189
   24.0    1.5596   -0.3189
plane-averaged energy change, Lz 3 to 12 nm, L=3 nm:
  defect self 0.7363 eV, attraction -1.4724 eV
  electron self 0.7362 eV, sum -0.00000 eV
vacuum decay per 1.5 nm: computed 23.31, formula 23.14
lattice constant 1.950132, K 2.584982
C2 20.217 eV nm^2
thick vacuum: L (nm), error, 1/L term, two terms (eV)
    2.0   -0.3785   -1.4041    3.6502
    3.0   -0.3189   -0.9360    1.3103
    6.0   -0.2264   -0.4680    0.0936
   10.0   -0.1676   -0.2808   -0.0786
   20.0   -0.1038   -0.1404   -0.0899
   40.0   -0.0595   -0.0702   -0.0576
thin-sheet logarithm at L=3 nm -0.3022 eV
1/L extrapolation from 3 and 6 nm leaves -0.1338 eV
isolated binding energy 0.6351 eV, mean radius 0.639 nm
relaxed electron: L (nm), level (eV), peak/mean density (finite basis: slightly low)
    3.0   -0.0497      5.19
    6.0   -0.1869     28.85
   10.0   -0.3010     81.65
level predicted from binding at L=10 nm -0.2999 eV
electron density at L=3 nm 1.111e+13 cm^-2
Fermi energy (2 spins, 2 valleys) 26.6 meV
thermal energy at 300 K 25.9 meV
unscreened dipole term, shift 0.15 nm, L=Lz=3 nm: -7.54 meV
eps parallel 15 to 18 shifts L=3 nm error 31.6 meV
halved z grid shifts L=3 nm error 0.0002 meV
larger plane-wave basis shifts L=3 nm level -0.0707 meV
tests ok
```
